**Car-Parrinello orbital frequencies, time-step limit and added ionic mass**

For doubly occupied real orbitals with fictitious mass $\mu$, the program tests the frequencies $\sqrt{2(e_a-e_i)/\mu}$, the Verlet limit $2/\omega_{\max}$ and the added ionic mass $2\mu G$. Here $e_i$ and $e_a$ are occupied and virtual levels, and $G=\tfrac12\mathrm{Tr}(\partial_RP)^2$ measures how fast the occupied projector $P$ changes with the ion position $R$. In a one-dimensional plane-wave model it asserts that integrated orbital motion follows the bare gap formula without interaction and the kernel-corrected one with it. It asserts that a small deviation stays bounded at 0.99 of the time-step limit and grows at 1.01 of it. The force bias on a prescribed path and the period of a freely vibrating ion are compared with the formulas, and the added mass agrees within 0.2 % for three values of $\mu$. Orbitals started at rest beside a moving ion give a force ripple that scales as $\sqrt\mu$. For the beryllium atom in restricted Hartree-Fock, the kinetic-energy formula $\tfrac23\mu T_s$, with $T_s$ the electronic kinetic energy, is asserted against overlaps of displaced orbitals. At $\mu=400$ atomic units the output shows an added mass of 3886 electron masses, 23.7 % of the atomic mass. This holds for an all-electron atom, where the 1s core supplies 93 % of it. Plane-wave Car-Parrinello runs normally use pseudopotentials. With the 1s core replaced by one, the same formula gives only about 84 to 92 electron masses, or 0.5 to 0.6 % of the atomic mass.

## Check in Python

```python
"""Car-Parrinello dynamics with real, doubly occupied orbitals phi_i:
    L = mu sum_i <dphi_i/dt|dphi_i/dt> + M (dR/dt)^2 / 2 - E[phi, R].
Results under test:
  orbital frequencies  sqrt(2 (e_a - e_i) / mu)  for a frozen Hamiltonian,
      with the gap matrix extended by the interaction kernel otherwise;
  Verlet limit  dt < 2 / omega_max, close to sqrt(2 mu / E_cut);
  force bias  -2 mu (G R'' + G' R'^2 / 2), hence an added mass 2 mu G,
      where G = Tr(dP/dR dP/dR) / 2 and P projects on occupied orbitals;
  rigid s-shell atom: added mass (2/3) mu T_s, T_s = electronic kinetic energy.
Model: 1D periodic cell, plane waves, a fixed and a moving Gaussian well,
contact energy (g/2) integral n^2.  Internal units are atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
FS = pc['atomic unit of time'][0] * 1e15

# ---------------- model parameters ----------------
cell = 8.0 / ANG
cutoff = 400.0 / EV
width = 0.5 / ANG
depth_moving, depth_fixed = 30.0 / EV, 40.0 / EV
contact = 3.0 / (EV * ANG)
R0 = 1.6 / ANG
ion_mass = 20000.0
spring = 10.0 / EV * ANG**2
mu_ref = 400.0
nocc = 2

g_unit = 2 * np.pi / cell
mmax = int(np.sqrt(2 * cutoff) / g_unit)
npts = 64
assert npts > 4 * mmax          # quartic products integrated without aliasing
x = np.arange(npts) * cell / npts
dx = cell / npts
columns, kinetic = [np.ones(npts) / np.sqrt(cell)], [0.0]
for m in range(1, mmax + 1):
    for wave in (np.cos, np.sin):
        columns.append(np.sqrt(2 / cell) * wave(m * g_unit * x))
        kinetic.append(0.5 * (m * g_unit)**2)
B = np.array(columns).T
kinetic = np.array(kinetic)
images = x[:, None] + cell * np.array([-1, 0, 1])[None, :]


def potential(R):
    moving = np.exp(-(images - R)**2 / (2 * width**2)).sum(1)
    fixed = np.exp(-images**2 / (2 * width**2)).sum(1)
    return -depth_moving * moving - depth_fixed * fixed


def potential_slope(R):
    d = images - R
    return -depth_moving * (d / width**2 * np.exp(-d**2 / (2 * width**2))).sum(1)


def density(C):
    return 2 * ((B @ C)**2).sum(1)


def electronic_force(C, R):
    return -dx * density(C) @ potential_slope(R)


def ground(R, g=contact):
    """Self-consistent levels, all orbitals, and effective potential."""
    n = np.zeros(npts)
    for _ in range(500):
        v = potential(R) + g * n
        e, C = eigh(np.diag(kinetic) + dx * B.T @ (v[:, None] * B))
        n_new = density(C[:, :nocc])
        if np.abs(n_new - n).max() < 1e-12:
            return e, C, v
        n = n + 0.6 * (n_new - n)
    raise AssertionError("self-consistency not reached")


def gap_matrix(e, C, g):
    psi = B @ C
    pairs = (psi[:, :nocc, None] * psi[:, None, nocc:]).reshape(npts, -1)
    gaps = (e[None, nocc:] - e[:nocc, None]).ravel()
    return gaps, np.diag(gaps) + 4 * g * dx * pairs.T @ pairs


def step(prev, now, R, mu, dt, g=contact):
    """One Verlet step with orthonormality kept by a symmetric multiplier."""
    psi = B @ now
    v = potential(R) + g * 2 * (psi**2).sum(1)
    h_now = kinetic[:, None] * now + dx * B.T @ (v[:, None] * psi)
    trial = 2 * now - prev - 2 * dt**2 / mu * h_now
    one = np.eye(nocc)
    defect, lack = one - trial.T @ trial, one - trial.T @ now
    X = 0.5 * defect
    for _ in range(80):
        X_new = 0.5 * (defect + lack @ X + X @ lack.T - X @ X)
        change = np.abs(X_new - X).max()
        X = X_new
        if change < 1e-15:
            break
    return trial + now @ X


def orthonormal(C):
    u, _, vt = np.linalg.svd(C, full_matrices=False)
    return u @ vt


def safe_dt(mu):
    return 0.5 * np.sqrt(2 * mu / cutoff)


# ---------------- orbital frequencies from real dynamics ----------------
def trace_errors(g, mu=mu_ref, dt=0.5, steps=800, nmodes=5, eps=1e-4):
    """Largest relative error of cosine laws: kernel included, bare gaps."""
    e, C, _ = ground(R0, g)
    gaps, A = gap_matrix(e, C, g)
    w, U = eigh(A)
    U = U[:, :nmodes]
    kappa = eps * U.sum(1).reshape(nocc, -1)
    now = orthonormal(C[:, :nocc] + C[:, nocc:] @ kappa.T)
    prev = now.copy()
    full = np.sqrt(2 * w[:nmodes] / mu)
    bare = np.sqrt(2 * np.sort(gaps)[:nmodes] / mu)
    worst = np.zeros(2)
    for k in range(steps):
        amp = U.T @ (C[:, nocc:].T @ now).T.ravel() / eps
        t = (k + 0.5) * dt      # equal first two frames: turning point at -dt/2
        for j, freq in enumerate((full, bare)):
            worst[j] = max(worst[j], np.abs(amp - np.cos(freq * t)).max())
        prev, now = now, step(prev, now, R0, mu, dt, g)
    return worst


err_frozen = trace_errors(0.0)
err_scf = trace_errors(contact)
assert err_frozen[1] < 0.01     # bare gap formula, no interaction
assert err_scf[0] < 0.01        # kernel included

e, C, v_eff = ground(R0)
gaps, A = gap_matrix(e, C, contact)
w, U = eigh(A)
omega_bare = np.sqrt(2 * gaps.min() / mu_ref)
omega_full = np.sqrt(2 * w[0] / mu_ref)

# ---------------- time-step limit ----------------
spread = e[-1] - e[0]
assert kinetic.max() <= spread <= kinetic.max() + v_eff.max() - v_eff.min()
omega_max = np.sqrt(2 * w[-1] / mu_ref)
dt_limit = 2 / omega_max
dt_cutoff = np.sqrt(2 * mu_ref / cutoff)


def largest_deviation(dt):
    kappa = 1e-6 * U[:, -1].reshape(nocc, -1)
    now = orthonormal(C[:, :nocc] + C[:, nocc:] @ kappa.T)
    prev, worst = now.copy(), 0.0
    for _ in range(400):
        prev, now = now, step(prev, now, R0, mu_ref, dt)
        worst = max(worst, np.linalg.norm(C[:, nocc:].T @ now))
        if worst > 1e-3:
            break
    return worst


dev_below = largest_deviation(0.99 * dt_limit)
dev_above = largest_deviation(1.01 * dt_limit)
assert dev_below < 1e-4 and dev_above > 1e-3


# ---------------- metric G and its response formula ----------------
def metric(R, h=0.005):
    Cp, Cm = ground(R + h)[1][:, :nocc], ground(R - h)[1][:, :nocc]
    dP = (Cp @ Cp.T - Cm @ Cm.T) / (2 * h)
    return 0.5 * np.sum(dP**2)


G0 = metric(R0)
dV = dx * B.T @ (potential_slope(R0)[:, None] * B)
coupling = (C[:, :nocc].T @ dV @ C[:, nocc:]).ravel()
G_response = np.sum(np.linalg.solve(A, coupling)**2)
assert abs(G_response / G0 - 1) < 1e-3
h = 0.005
Cp, Cm = ground(R0 + h)[1], ground(R0 - h)[1]
G_canonical = G0 + 2 * (Cm[:, 1] @ Cp[:, 0] / (2 * h))**2

# ---------------- force bias on a prescribed smooth path ----------------
amplitude, duration = 0.3 / ANG, 6000.0
rate = 2 * np.pi / duration
dt = safe_dt(mu_ref)
nsteps = int(duration / dt)
now = C[:, :nocc].copy()
prev = now.copy()
bias, predicted, mass_only = [], [], []
for k in range(nsteps):
    th = rate * k * dt
    s, ds, dds = (1 - np.cos(th)) / 2, rate * np.sin(th) / 2, rate**2 * np.cos(th) / 2
    R = R0 + amplitude * s**2
    vel, acc = 2 * amplitude * s * ds, 2 * amplitude * (ds**2 + s * dds)
    if k > 0 and k % (nsteps // 12) == 0:
        bo_orbitals = ground(R)[1][:, :nocc]
        bias.append(electronic_force(now, R) - electronic_force(bo_orbitals, R))
        G, dG = metric(R), (metric(R + 0.02) - metric(R - 0.02)) / 0.04
        mass_only.append(-2 * mu_ref * G * acc)
        predicted.append(-2 * mu_ref * (G * acc + 0.5 * dG * vel**2))
    prev, now = now, step(prev, now, R, mu_ref, dt)
bias, predicted, mass_only = map(np.array, (bias, predicted, mass_only))
top = np.abs(bias).argmax()
path_error = np.abs(bias - predicted).max() / np.abs(bias).max()
path_error_mass_only = np.abs(bias - mass_only).max() / np.abs(bias).max()
assert path_error < 0.03

# ---------------- free ionic vibration: renormalized mass ----------------
F0 = electronic_force(C[:, :nocc], R0)
h = 0.002
slope = (electronic_force(ground(R0 + h)[1][:, :nocc], R0 + h)
         - electronic_force(ground(R0 - h)[1][:, :nocc], R0 - h)) / (2 * h)
bo_period = 2 * np.pi * np.sqrt(ion_mass / spring)


def free_period(mu):
    """Period of the ion; its Born-Oppenheimer force constant is `spring`."""
    dt = safe_dt(mu)
    R = R_prev = R0 + 0.001 / ANG
    now = ground(R)[1][:, :nocc]
    prev = now.copy()
    crossings, rotation = [], 0.0
    for k in range(int(3.5 * bo_period / dt)):
        force = electronic_force(now, R) - F0 - (spring + slope) * (R - R0)
        R_next = 2 * R - R_prev + dt**2 * force / ion_mass
        prev, now = now, step(prev, now, R, mu, dt)
        overlap = now.T @ prev
        rotation = max(rotation, np.abs(overlap - overlap.T).max())
        if R > R0 >= R_next:
            crossings.append((k + (R - R0) / (R - R_next)) * dt)
        R_prev, R = R, R_next
    assert rotation < 1e-10     # occupied orbitals are parallel transported
    assert len(crossings) >= 3
    return (crossings[-1] - crossings[0]) / (len(crossings) - 1)


masses = {}
for mu in (100.0, 200.0, 400.0):
    period = free_period(mu)
    masses[mu] = (period, spring * (period / (2 * np.pi))**2 - ion_mass, 2 * mu * G0)
    assert abs(masses[mu][1] / masses[mu][2] - 1) < 0.02


# ---------------- orbitals at rest beside a moving ion ----------------
def ripple(mu, speed=1e-6):
    dt = safe_dt(mu)
    now = C[:, :nocc].copy()
    prev, worst = now.copy(), 0.0
    for k in range(200):
        shift = speed * k * dt
        off = electronic_force(now, R0 + shift) - F0 - slope * shift
        worst = max(worst, abs(off))
        prev, now = now, step(prev, now, R0 + shift, mu, dt)
    return worst


ripple_ratio = ripple(400.0) / ripple(100.0)
assert abs(ripple_ratio - 2) < 0.06

# ---------------- beryllium atom, restricted Hartree-Fock ----------------
basis = {'Be': [[0, [0.03 * 2.5**k, 1.0]] for k in range(14)]}
atom = gto.M(atom='Be 0 0 0', basis=basis, unit='Bohr', verbose=0)
S, T = atom.intor('int1e_ovlp'), atom.intor('int1e_kin')
core = T + atom.intor('int1e_nuc')
eri = atom.intor('int2e')
D, converged = np.zeros_like(S), False
for _ in range(300):
    J = np.einsum('pqrs,rs->pq', eri, D)
    X = np.einsum('prqs,rs->pq', eri, D)
    fock = core + J - 0.5 * X
    orb = eigh(fock, S)[1][:, :2]
    D_new = 2 * orb @ orb.T
    if np.abs(D_new - D).max() < 1e-8:
        converged = True
        break
    D = 0.5 * (D + D_new)
assert converged
E_be = 0.5 * np.sum(D * (core + fock))
t_orb = np.array([c @ T @ c for c in orb.T])
T_be = 2 * t_orb.sum()
assert abs(E_be + T_be) / T_be < 1e-3       # virial theorem
delta = 0.005
moved = gto.M(atom=f'Be 0 0 {delta}', basis=basis, unit='Bohr', verbose=0)
cross = orb.T @ gto.intor_cross('int1e_ovlp', atom, moved) @ orb
G_be = (2 - np.sum(cross**2)) / delta**2
dM_be = 2 / 3 * mu_ref * T_be
assert abs(2 * mu_ref * G_be / dM_be - 1) < 2e-3
M_be = (atom.atom_mass_list(isotope_avg=True)[0]
        * pc['atomic mass constant'][0] / pc['electron mass'][0])

# ---------------- output ----------------
print(f"cell length: {cell*ANG:.1f} angstrom; well width: {width*ANG:.1f} angstrom")
print(f"well depths, moving and fixed: {depth_moving*EV:.1f}, {depth_fixed*EV:.1f} eV")
print(f"contact strength g: {contact*EV*ANG:.1f} eV angstrom")
print(f"ion position R0: {R0*ANG:.1f} angstrom; ion mass: {ion_mass:.0f} m_e")
print(f"force constant K: {spring*EV/ANG**2:.1f} eV/angstrom^2")
print(f"fictitious mass mu: {mu_ref:.0f} atomic units")
print(f"cutoff: {cutoff*EV:.1f} eV; largest kinetic energy in basis: {kinetic.max()*EV:.2f} eV")
print(f"number of plane waves: {len(kinetic)}")
print("lowest four levels (eV):", " ".join(f"{q*EV:.3f}" for q in e[:4]))
print(f"smallest gap: {gaps.min()*EV:.3f} eV")
print(f"lowest eigenvalue of gap matrix with kernel: {w[0]*EV:.3f} eV")
print(f"lowest orbital quantum, bare gap: {omega_bare*EV:.4f} eV")
print(f"lowest orbital quantum, with kernel: {omega_full*EV:.4f} eV")
print(f"cosine-law error, g = 0, bare gaps: {err_frozen[1]:.1e} (relative)")
print(f"cosine-law error, g > 0, with kernel: {err_scf[0]:.1e} (relative)")
print(f"cosine-law error, g > 0, bare gaps: {err_scf[1]:.1e} (relative)")
print(f"level spread e_max - e_min: {spread*EV:.2f} eV")
print(f"potential range V_max - V_min: {(v_eff.max()-v_eff.min())*EV:.2f} eV")
print(f"time-step limit from cutoff: {dt_cutoff*FS:.4f} fs = {dt_cutoff:.3f} a.u.")
print(f"time-step limit from highest mode: {dt_limit*FS:.4f} fs")
print(f"deviation from 1e-6 start at 0.99 of limit: {dev_below:.1e}")
print(f"deviation from 1e-6 start at 1.01 of limit: {dev_above:.1e} (run stopped)")
print(f"metric G at R0, projector: {G0/ANG**2:.5f} 1/angstrom^2")
print(f"metric G at R0, linear response: {G_response/ANG**2:.5f} 1/angstrom^2")
print(f"same sum with canonical orbitals: {G_canonical/ANG**2:.5f} 1/angstrom^2")
print(f"path amplitude: {amplitude*ANG:.1f} angstrom; duration: {duration*FS:.1f} fs")
print(f"largest sampled force bias, dynamics: {bias[top]*EV/ANG:.6f} eV/angstrom")
print(f"same point, full formula: {predicted[top]*EV/ANG:.6f} eV/angstrom")
print(f"path error, full formula: {100*path_error:.2f} % of largest bias")
print(f"path error, acceleration term only: {100*path_error_mass_only:.2f} % of largest bias")
print(f"Born-Oppenheimer ion period: {bo_period*FS:.4f} fs")
for mu, (period, found, formula) in masses.items():
    print(f"mu {mu:.0f} a.u.: period {period*FS:.4f} fs, added mass {found:.2f} m_e,"
          f" 2 mu G {formula:.2f} m_e")
print(f"force ripple ratio, mu 400 to mu 100: {ripple_ratio:.4f}")
print(f"Be Hartree-Fock energy: {E_be*EV:.3f} eV; kinetic energy: {T_be*EV:.3f} eV")
print(f"Be share of kinetic energy in 1s: {100*t_orb[0]/t_orb.sum():.2f} %")
print(f"Be mass: {M_be:.1f} m_e; added mass (2/3) mu T_s: {dM_be:.1f} m_e")
print(f"Be added mass from displaced overlaps: {2*mu_ref*G_be:.1f} m_e")
print(f"Be added mass over atomic mass: {100*dM_be/M_be:.2f} %")
print("all assertions hold")
```

It prints:

```
cell length: 8.0 angstrom; well width: 0.5 angstrom
well depths, moving and fixed: 30.0, 40.0 eV
contact strength g: 3.0 eV angstrom
ion position R0: 1.6 angstrom; ion mass: 20000 m_e
force constant K: 10.0 eV/angstrom^2
fictitious mass mu: 400 atomic units
cutoff: 400.0 eV; largest kinetic energy in basis: 397.18 eV
number of plane waves: 27
lowest four levels (eV): -22.982 -14.367 -2.585 2.317
smallest gap: 11.782 eV
lowest eigenvalue of gap matrix with kernel: 13.075 eV
lowest orbital quantum, bare gap: 1.2661 eV
lowest orbital quantum, with kernel: 1.3338 eV
cosine-law error, g = 0, bare gaps: 1.5e-03 (relative)
cosine-law error, g > 0, with kernel: 1.3e-03 (relative)
cosine-law error, g > 0, bare gaps: 8.7e-01 (relative)
level spread e_max - e_min: 411.61 eV
potential range V_max - V_min: 34.33 eV
time-step limit from cutoff: 0.1784 fs = 7.377 a.u.
time-step limit from highest mode: 0.1757 fs
deviation from 1e-6 start at 0.99 of limit: 7.1e-06
deviation from 1e-6 start at 1.01 of limit: 1.2e-03 (run stopped)
metric G at R0, projector: 1.07645 1/angstrom^2
metric G at R0, linear response: 1.07647 1/angstrom^2
same sum with canonical orbitals: 1.28728 1/angstrom^2
path amplitude: 0.3 angstrom; duration: 145.1 fs
largest sampled force bias, dynamics: 0.008128 eV/angstrom
same point, full formula: 0.008122 eV/angstrom
path error, full formula: 0.08 % of largest bias
path error, acceleration term only: 1.05 % of largest bias
Born-Oppenheimer ion period: 67.0014 fs
mu 100 a.u.: period 67.1025 fs, added mass 60.35 m_e, 2 mu G 60.29 m_e
mu 200 a.u.: period 67.2033 fs, added mass 120.69 m_e, 2 mu G 120.57 m_e
mu 400 a.u.: period 67.4048 fs, added mass 241.53 m_e, 2 mu G 241.15 m_e
force ripple ratio, mu 400 to mu 100: 2.0000
Be Hartree-Fock energy: -396.548 eV; kinetic energy: 396.539 eV
Be share of kinetic energy in 1s: 93.12 %
Be mass: 16428.2 m_e; added mass (2/3) mu T_s: 3886.0 m_e
Be added mass from displaced overlaps: 3885.5 m_e
Be added mass over atomic mass: 23.65 %
all assertions hold
```
